# How far a Langevin heat reservoir sits from its target temperature: verification in Python

```python
# Result under test: a Langevin reservoir of N classical atoms supplies
#     P = 3 N gamma kB (T_target - T_mean)
# in a steady state, so 1000 atoms at gamma = 1/ps are about 2.4 K off
# target when they exchange 100 nW.
# gamma: velocity-damping rate, equal to the relaxation rate of the total
# energy of an underdamped solid; T_mean: mean kinetic temperature.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq

rng = np.random.default_rng(7)
kB, eV, ps = const.k, const.e, 1e-12

# ---------- inputs of the worked example ----------
N = 1000
gamma = 1.0                 # 1/ps
power = 100e-9              # W
T0 = 500.0                  # K
target_difference = 20.0    # K, between the two reservoirs
lattice = 4.36              # angstrom, rough value for cubic SiC
debye = 1200.0              # K, rough value for SiC
conductivity = 30.0         # W/(m K), rough value for a nanoscale layer

exchange = 3 * N * gamma / ps * kB      # W/K
offset = power / exchange               # K

# ---------- harmonic chain in three dimensions ----------
# Time in ps, kB = 1, temperature in K; masses of Si and C alternate.
n_atoms, n_res = 12, 4
mass = np.tile([28.0, 12.0], n_atoms // 2)
mass3 = np.repeat(mass, 3)
spring = 4.0e4
dim = 3 * n_atoms
stiff = np.zeros((dim, dim))
bonds = []
for i in range(n_atoms - 1):
    axis = np.array([1.0, 0.0, 0.0]) + 0.3 * rng.normal(size=3)
    axis /= np.linalg.norm(axis)
    b = spring * (0.5 * np.eye(3) + 0.5 * np.outer(axis, axis))
    bonds.append(b)
    p, q = slice(3*i, 3*i + 3), slice(3*i + 3, 3*i + 6)
    stiff[p, p] += b
    stiff[q, q] += b
    stiff[p, q] -= b
    stiff[q, p] -= b
stiff[:3, :3] += spring * np.eye(3)
stiff[-3:, -3:] += spring * np.eye(3)


def drift(damping):
    return np.block([
        [np.zeros((dim, dim)), np.eye(dim)],
        [-stiff / mass3[:, None], -np.diag(np.repeat(damping, 3))]])


def steady(rate, t_hot, t_cold):
    """Kinetic temperatures and current through the middle bond."""
    damping = np.zeros(n_atoms)
    damping[:n_res] = rate
    damping[-n_res:] = rate
    target = np.zeros(n_atoms)
    target[:n_res] = t_hot
    target[-n_res:] = t_cold
    noise = np.zeros((2 * dim, 2 * dim))
    noise[dim:, dim:] = np.diag(
        np.repeat(2 * damping * target / mass, 3))
    cov = solve_continuous_lyapunov(drift(damping), -noise)
    vv = np.diag(cov)[dim:].reshape(n_atoms, 3)
    kinetic = mass * vv.mean(axis=1)
    uv = cov[:dim, dim:]
    i = n_atoms // 2 - 1
    left, right = slice(3*i, 3*i + 3), slice(3*i + 3, 3*i + 6)
    current = np.sum(bonds[i] * (uv[left, right] - uv[right, right]).T)
    return kinetic, current


# Choose the bias so that the bond current per reservoir atom is P/N.
wanted = n_res * power / N / kB * ps
trial = steady(gamma, T0 + 5, T0 - 5)[1]
bias = 10 * wanted / trial
hot, cold = T0 + bias / 2, T0 - bias / 2
assert cold > 0
kinetic, current = steady(gamma, hot, cold)
chain_hot = hot - kinetic[:n_res].mean()
chain_cold = kinetic[-n_res:].mean() - cold
assert abs(current / wanted - 1) < 1e-5
assert abs(chain_hot / offset - 1) < 1e-5
assert abs(chain_cold / offset - 1) < 1e-5
assert np.ptp(kinetic[:n_res]) > 1e-3   # the profile is not uniform
assert abs(offset - 2.4) < 0.05

# Apparent conductance: reservoirs act as resistances in series.
true_gap = kinetic[:n_res].mean() - kinetic[-n_res:].mean()
series = true_gap / current + 2 / (3 * n_res * gamma)
assert abs(bias / current / series - 1) < 1e-5

# Current at fixed targets for weak, medium and very strong damping.
rates = [1.0, 30.0, 3000.0]
flows = [steady(r, T0 + 5, T0 - 5)[1] for r in rates]
assert flows[1] > flows[0] and flows[1] > flows[2]

# ---------- meaning of the energy-relaxation rate ----------
prop = expm(drift(np.full(n_atoms, gamma)) * 1.0)
excess = np.zeros((2 * dim, 2 * dim))
excess[:dim, :dim] = np.linalg.inv(stiff)
excess[dim:, dim:] = np.diag(1 / mass3)
later = prop @ excess @ prop.T


def energy(s):
    return 0.5 * (np.sum(stiff * s[:dim, :dim])
                  + np.sum(mass3 * np.diag(s)[dim:]))


solid_rate = -np.log(energy(later) / energy(excess))
free = expm(np.array([[0.0, 1.0], [0.0, -gamma]]))
free_rate = -np.log(free[1, 1] ** 2)
assert abs(solid_rate / gamma - 1) < 0.01   # order (gamma/omega)^2
assert abs(free_rate / (2 * gamma) - 1) < 1e-9
# Damping deduced from a quoted free-particle kinetic-energy rate of 1/ps.
gamma_other = gamma * 1.0 / free_rate
offset_other = power / (3 * N * kB * gamma_other / ps)

# ---------- anharmonic chain, stochastic simulation ----------
# Reduced units: mass = kB = damping = 1, bond force s + s^3.
copies, steps, skip, dt = 4000, 10000, 2000, 0.02
t_h, t_c = 2.0, 0.5
u = np.zeros((4, copies))
v = rng.normal(size=(4, copies))
padded = np.zeros((6, copies))
decay = np.exp(-dt)
kick = np.sqrt((1 - decay**2) * np.array([[t_h], [t_c]]))


def bond_forces(pos):
    padded[1:5] = pos
    s = padded[1:] - padded[:-1]
    return s + s * s * s


f = bond_forces(u)
sum_h = sum_c = sum_j = 0.0
for step in range(steps):
    v += 0.5 * dt * (f[1:] - f[:-1])
    u += 0.5 * dt * v
    v[::3] = decay * v[::3] + kick * rng.standard_normal((2, copies))
    u += 0.5 * dt * v
    f = bond_forces(u)
    v += 0.5 * dt * (f[1:] - f[:-1])
    if step >= skip:
        sum_h += np.dot(v[0], v[0]) / copies
        sum_c += np.dot(v[3], v[3]) / copies
        sum_j -= 0.5 * np.dot(f[2], v[1] + v[2]) / copies
kept = steps - skip
flow_bath = 0.5 * ((t_h - sum_h / kept) + (sum_c / kept - t_c))
flow_bond = sum_j / kept
assert flow_bond > 0
# Loose acceptance limit, far above the sampling noise.
assert abs(flow_bath / flow_bond - 1) < 0.08

# ---------- noise of the kinetic temperature ----------
sigma = T0 * np.sqrt(2 / (3 * N))
sample = [T0 * np.mean(rng.standard_normal(3 * N)**2)
          for _ in range(2000)]
assert abs(np.std(sample) / sigma - 1) < 0.08   # sampling noise

# Variance of a time average, exact sampling of a damped oscillator.
omega, h, n_steps = 5.0, 0.05, 2000
move = expm(np.array([[0.0, 1.0], [-omega**2, -gamma]]) * h)
equil = np.diag([1 / omega**2, 1.0])
root = np.linalg.cholesky(equil - move @ equil @ move.T)
state = np.sqrt(equil) @ rng.standard_normal((2, 4000))
mean_sq = np.zeros(4000)
for _ in range(n_steps):
    state = move @ state + root @ rng.standard_normal((2, 4000))
    mean_sq += state[1]**2 / n_steps
predicted = 2 / (gamma * n_steps * h)
assert abs(np.var(mean_sq) / predicted - 1) < 0.12  # sampling noise
precision = 0.05 * offset
average_time = sigma**2 / (gamma * precision**2)    # ps

# ---------- temperature profile inside the reservoir ----------
cells = round((N / 8) ** (1 / 3))
assert 8 * cells**3 == N
length = cells * lattice * 1e-10
area = length**2
coupling = exchange / (area * length)       # W/(m^3 K)
decay_length = np.sqrt(conductivity / coupling)
x = length / decay_length
face_factor = x / np.tanh(x)
m = 400
dx = length / m
lap = 2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)
lap[0, 0] = lap[-1, -1] = 1
source = np.zeros(m)
source[0] = power / area / dx
theta = np.linalg.solve(
    conductivity / dx**2 * lap + coupling * np.eye(m), source)
face = theta[0] + power / area * dx / (2 * conductivity)
assert abs(theta.mean() / offset - 1) < 1e-6
assert abs(face / (offset * face_factor) - 1) < 1e-3

# ---------- quantum statistics, Debye model ----------
def debye_energy(t):
    """Thermal energy per atom divided by kB, in K."""
    integral = quad(lambda y: y**3 / np.expm1(y), 0, debye / t,
                    epsabs=1e-12, epsrel=1e-12)[0]
    return 9 * t * (t / debye)**3 * integral


heat_ratio = 3 * (T0 / debye)**3 * quad(
    lambda y: y**4 * np.exp(y) / np.expm1(y)**2, 0, debye / T0)[0]
offset_quantum = offset / heat_ratio
balance = brentq(
    lambda d: N * gamma / ps * kB
    * (debye_energy(T0) - debye_energy(T0 - d)) - power, 0.01, 50)
assert abs(balance / offset_quantum - 1) < 0.01  # finite offset

# ---------- conductance of the worked example ----------
real_difference = target_difference - 2 * offset
g_apparent = power / target_difference
g_true = power / real_difference

# ---------- printed numbers ----------
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("atoms in reservoir", N, "", "d")
show("damping rate", gamma, "1/ps")
show("power", power * 1e9, "nW")
show("power, converted", power / eV * ps, "eV/ps")
show("Boltzmann constant", kB / eV, "eV/K", ".6e")
show("exchange coefficient", exchange / eV * ps, "eV/(ps K)")
show("exchange coefficient, converted", exchange * 1e9, "nW/K")
show("offset from target", offset, "K")
show("offset if free-particle rate is 1/ps", offset_other, "K")
show("harmonic chain: hot reservoir below target", chain_hot, "K")
show("harmonic chain: cold reservoir above target", chain_cold, "K")
show("solid: measured energy-relaxation rate", solid_rate, "1/ps")
show("free particle: kinetic-energy rate", free_rate, "1/ps")
show("anharmonic chain: bath flow", flow_bath, "(reduced)")
show("anharmonic chain: bond flow", flow_bond, "(reduced)")
for r, j in zip(rates, flows):
    show(f"chain current at damping {r:g}/ps, relative to 1/ps",
         j / flows[0])
show("mean target temperature", T0, "K")
show("hot target", T0 + target_difference / 2, "K")
show("cold target", T0 - target_difference / 2, "K")
show("target difference", target_difference, "K")
show("true reservoir difference", real_difference, "K")
show("apparent conductance", g_apparent * 1e9, "nW/K")
show("conductance from mean reservoir temperatures", g_true * 1e9, "nW/K")
show("conductance underestimate", 100 * (1 - g_apparent / g_true), "%")
show("instantaneous temperature noise", sigma, "K")
show("wanted standard error, 5% of offset", precision, "K")
show("averaging time needed, isolated harmonic block", average_time, "ps")
show("SiC lattice constant, rough input", lattice, "angstrom")
show("cells along each edge", cells, "", "d")
show("reservoir edge length", length * 1e10, "angstrom")
show("layer conductivity, rough input", conductivity, "W/(m K)")
show("thermal decay length", decay_length * 1e10, "angstrom")
show("ratio of edge to decay length", x)
show("face offset / mean offset", face_factor)
show("offset at inner face", offset * face_factor, "K")
show("Debye temperature, rough input", debye, "K")
show("quantum / classical heat capacity", heat_ratio)
show("offset with quantum heat capacity", offset_quantum, "K")
print("done: every assertion held")
```

Running it gives:

```
atoms in reservoir: 1000
damping rate: 1 1/ps
power: 100 nW
power, converted: 0.6242 eV/ps
Boltzmann constant: 8.617333e-05 eV/K
exchange coefficient: 0.2585 eV/(ps K)
exchange coefficient, converted: 41.42 nW/K
offset from target: 2.414 K
offset if free-particle rate is 1/ps: 4.829 K
harmonic chain: hot reservoir below target: 2.414 K
harmonic chain: cold reservoir above target: 2.414 K
solid: measured energy-relaxation rate: 0.9994 1/ps
free particle: kinetic-energy rate: 2 1/ps
anharmonic chain: bath flow: 0.3897 (reduced)
anharmonic chain: bond flow: 0.3925 (reduced)
chain current at damping 1/ps, relative to 1/ps: 1
chain current at damping 30/ps, relative to 1/ps: 3.999
chain current at damping 3000/ps, relative to 1/ps: 0.1013
mean target temperature: 500 K
hot target: 510 K
cold target: 490 K
target difference: 20 K
true reservoir difference: 15.17 K
apparent conductance: 5 nW/K
conductance from mean reservoir temperatures: 6.591 nW/K
conductance underestimate: 24.14 %
instantaneous temperature noise: 12.91 K
wanted standard error, 5% of offset: 0.1207 K
averaging time needed, isolated harmonic block: 1.144e+04 ps
SiC lattice constant, rough input: 4.36 angstrom
cells along each edge: 5
reservoir edge length: 21.8 angstrom
layer conductivity, rough input: 30 W/(m K)
thermal decay length: 27.39 angstrom
ratio of edge to decay length: 0.7958
face offset / mean offset: 1.203
offset at inner face: 2.904 K
Debye temperature, rough input: 1200 K
quantum / classical heat capacity: 0.7622
offset with quantum heat capacity: 3.168 K
done: every assertion held
```
